\section{A level that moves a nucleus}

Q: I have a small molecule between two metal electrodes. A gate has brought one molecular level into the narrow energy window between the two chemical potentials, so an electron can hop on from the left and off to the right at no cost in energy. I am told that the current can still be smaller by orders of magnitude than the tunnelling rates suggest, because the molecule changes its bond length when it is charged. The nuclei carry no current. Why should they matter?

A: Because tunnelling changes the charge suddenly while the nuclear wavefunction stays where it is. The vibrational ground state of the neutral molecule and that of the charged molecule are centred at different bond lengths. At low bias and low temperature the electron has no energy to spare for vibrational quanta, so the only allowed transition is from ground state to ground state, and its rate contains the squared overlap of two displaced Gaussians. That squared overlap is $e^{-\lambda^2}$, where $\lambda$ measures the displacement in units of the zero-point amplitude. The effect is called Franck-Condon blockade.

Q: Then give me a model in which $\lambda$ is defined without ambiguity.

A: Take one spinless level with operators $d,d^\dagger$ and occupation $n=d^\dagger d$, and one harmonic coordinate $x$ of mass $M$ and frequency $\omega$. The frequency is assumed to be the same in both charge states, and the extra electron exerts a constant force $-F$ on the coordinate:
\begin{equation}
H_{\rm mol}=\epsilon_0 n+\frac{p^2}{2M}+\tfrac12 M\omega^2x^2+Fx\,n .
\end{equation}
For $n=1$, complete the square:
\begin{equation}
\tfrac12M\omega^2x^2+Fx=\tfrac12M\omega^2(x+\Delta x)^2-\tfrac12M\omega^2\Delta x^2,\qquad \Delta x=\frac{F}{M\omega^2}.
\end{equation}
The charged parabola has its minimum at $x=-\Delta x$ and is lowered by $\tfrac12M\omega^2\Delta x^2$. Write $x=\ell(b+b^\dagger)/\sqrt2$ with $\ell=\sqrt{\hbar/M\omega}$ and $[b,b^\dagger]=1$, and define $\lambda$ by $F\ell/\sqrt2=\lambda\hbar\omega$. Then
\begin{equation}
H_{\rm mol}=\epsilon_0 n+\hbar\omega\left(b^\dagger b+\tfrac12\right)+\lambda\hbar\omega\,n\,(b+b^\dagger).
\label{Hmol}
\end{equation}
Inserting $F=\sqrt2\lambda\hbar\omega/\ell$ and using $\hbar/M\omega=\ell^2$,
\begin{equation}
\Delta x=\frac{\sqrt2\lambda\hbar\omega}{\ell M\omega^2}=\sqrt2\,\lambda\ell,\qquad
\tfrac12M\omega^2\Delta x^2=M\omega^2\ell^2\lambda^2=\lambda^2\hbar\omega .
\label{shift}
\end{equation}
I write $g=\lambda^2$ and take $\lambda\ge0$. The direction of the $x$ axis is a free choice: for a bond that lengthens on charging, $x$ counts compression. Only $g$ enters the rates. A coupling written as $\lambda'\hbar\omega\,n\,x/\ell$ has $\lambda'=\sqrt2\lambda$ and a suppression $e^{-\lambda'^2/2}$, so the exponent has a meaning only together with Eq.~(\ref{Hmol}).

The leads $r=L,R$ and the tunnelling term are
\begin{equation}
H_{\rm leads}=\sum_{rk}\epsilon_{rk}c^\dagger_{rk}c_{rk},\qquad
H_T=\sum_{rk}\left(t_r\,c^\dagger_{rk}d+t_r^*\,d^\dagger c_{rk}\right).
\end{equation}
Each lead is in equilibrium at temperature $T$, with $\beta=1/kT$ and Fermi function $f_r(E)=f(E-\mu_r)$, $f(E)=1/(e^{\beta E}+1)$. Energies are measured from the common chemical potential at zero bias, and $\mu_L=+eV/2$, $\mu_R=-eV/2$ with $e>0$. The density of states $\rho_r$ and the amplitude $t_r$ are taken independent of energy (wide bands), and
\begin{equation}
\Gamma_r=\frac{2\pi}{\hbar}\rho_r|t_r|^2,\qquad \Gamma=\Gamma_L+\Gamma_R
\end{equation}
are rates, in ${\rm s}^{-1}$. Units are Gaussian: $e$ in statcoulomb, $V$ in statvolt, energies in erg, current in statampere, conductance in cm/s.

Q: The electron mass is nowhere to be seen.

A: It sits inside $\Gamma_r$. For a free-electron lead of volume $\Omega$ the number of states of one spin below wavenumber $\kappa$ is $\Omega\kappa^3/6\pi^2$, and $E=\hbar^2\kappa^2/2m$ gives $d\kappa/dE=m/\hbar^2\kappa$, so $\rho=\Omega m\kappa_F/2\pi^2\hbar^2$ at the Fermi wavenumber $\kappa_F$. The mass that fixes $\lambda$ is the nuclear mass $M$, through $\ell$.

\section{The Lang-Firsov transformation}

Q: If $\lambda$ is larger than one, the coupling in Eq.~(\ref{Hmol}) is not a perturbation. How do you get rates?

A: The small quantity is $H_T$, not the coupling. $H_{\rm mol}$ is diagonalized exactly by a shift of the oscillator that acts only when the level is occupied. Define
\begin{equation}
S=\lambda n\,(b^\dagger-b),\qquad S^\dagger=-S,
\end{equation}
so that $e^S$ is unitary. For any operator $A$, the function $A(s)=e^{sS}Ae^{-sS}$ obeys $dA/ds=e^{sS}[S,A]e^{-sS}$, and repeated differentiation at $s=0$ gives the Taylor series
\begin{equation}
e^SAe^{-S}=A+[S,A]+\frac1{2!}[S,[S,A]]+\dots
\label{hadamard}
\end{equation}
The fermion and boson operators commute with each other. For $A=b$, $[S,b]=\lambda n[b^\dagger,b]=-\lambda n$. This commutes with $S$, so the series stops:
\begin{equation}
e^Sbe^{-S}=b-\lambda n,\qquad e^Sb^\dagger e^{-S}=b^\dagger-\lambda n,\qquad e^Sne^{-S}=n .
\end{equation}
The second relation is the adjoint of the first. For $A=d^\dagger$, use $nd^\dagger=d^\dagger dd^\dagger=d^\dagger(1-d^\dagger d)=d^\dagger$ and $d^\dagger n=0$, that is $[n,d^\dagger]=d^\dagger$. Then $[S,d^\dagger]=\lambda(b^\dagger-b)d^\dagger$. The factor $b^\dagger-b$ commutes with $S$, so each further commutator supplies one more such factor, and the series sums to an exponential:
\begin{equation}
e^Sd^\dagger e^{-S}=d^\dagger D(\lambda),\qquad e^Sd\,e^{-S}=d\,D(\lambda)^\dagger,\qquad D(\lambda)=e^{\lambda(b^\dagger-b)},
\end{equation}
with $D(\lambda)^\dagger=D(-\lambda)$. Inserting $e^{-S}e^S=1$ between factors, a product transforms factor by factor. With $n^2=n$,
\begin{align}
e^S\,b^\dagger b\,e^{-S}&=(b^\dagger-\lambda n)(b-\lambda n)=b^\dagger b-\lambda n(b+b^\dagger)+\lambda^2n,\\
e^S\,\lambda n(b+b^\dagger)\,e^{-S}&=\lambda n(b+b^\dagger-2\lambda n)=\lambda n(b+b^\dagger)-2\lambda^2n .
\end{align}
In the sum the terms linear in $b+b^\dagger$ cancel, and $\lambda^2-2\lambda^2=-\lambda^2$:
\begin{align}
\tilde H_{\rm mol}&=\epsilon\,n+\hbar\omega\left(b^\dagger b+\tfrac12\right),\qquad \epsilon=\epsilon_0-g\hbar\omega,\label{Htilde}\\
\tilde H_T&=\sum_{rk}\left(t_r\,c^\dagger_{rk}\,d\,D^\dagger+t_r^*\,d^\dagger D\,c_{rk}\right),
\end{align}
where $D\equiv D(\lambda)$. The lead Hamiltonian commutes with $S$ and is unchanged. The level shift $g\hbar\omega$ is the elastic energy of Eq.~(\ref{shift}). The eigenstates of $\tilde H_{\rm mol}$ are $|n,q\rangle$ with energy $\epsilon n+(q+\tfrac12)\hbar\omega$, and adding an electron takes $|0,q\rangle$ to $|1,q'\rangle$ with the amplitude
\begin{equation}
M_{q'q}=\langle q'|D(\lambda)|q\rangle .
\end{equation}

Q: You have moved the coupling from one term into another. How do I know that $M_{q'q}$ is the overlap of displaced wavefunctions you promised, with the right sign of the displacement?

A: Since $H_{\rm mol}=e^{-S}\tilde H_{\rm mol}e^{S}$, the eigenstates of the original Hamiltonian are $e^{-S}|n,q\rangle$. For $n=0$ the vibrational state is $|q\rangle$ itself. For $n=1$ it is $|\chi_{q'}\rangle=D(-\lambda)|q'\rangle$, and $\langle\chi_{q'}|q\rangle=\langle q'|D(\lambda)|q\rangle=M_{q'q}$. In the coordinate $\xi=x/\ell$, $b=(\xi+\partial_\xi)/\sqrt2$ and $b^\dagger=(\xi-\partial_\xi)/\sqrt2$, so $b^\dagger-b=-\sqrt2\,\partial_\xi$ and $D(-\lambda)=e^{\sqrt2\lambda\partial_\xi}$. By Taylor's theorem this turns $\phi_{q'}(\xi)$ into $\phi_{q'}(\xi+\sqrt2\lambda)$, which is centred at $x=-\sqrt2\lambda\ell=-\Delta x$, the minimum of the charged parabola. Therefore
\begin{equation}
M_{q'q}=\int_{-\infty}^{\infty}d\xi\;\phi_{q'}(\xi+\sqrt2\lambda)\,\phi_q(\xi).
\label{overlap}
\end{equation}
For the ground states, $\phi_0=\pi^{-1/4}e^{-\xi^2/2}$. With $a=\sqrt2\lambda$, the exponent is $-\tfrac12[(\xi+a)^2+\xi^2]=-(\xi+a/2)^2-a^2/4$, the Gaussian integral gives $\sqrt\pi$, and $M_{00}=e^{-a^2/4}=e^{-g/2}$. The amplitude carries $e^{-g/2}$ and the rate carries $e^{-g}$.

\section{Franck-Condon factors and Laguerre polynomials}

Q: For excited states the integral (\ref{overlap}) looks unpleasant. Where do Laguerre polynomials come from?

A: From normal ordering $D$. The tool is a product rule for two operators $A,B$ whose commutator $c=[A,B]$ is a number. Let $U(s)=e^{sA}e^{sB}$. Then
\begin{equation}
\frac{dU}{ds}=AU+e^{sA}Be^{sB}=\left(A+e^{sA}Be^{-sA}\right)U=(A+B+sc)\,U,
\end{equation}
where Eq.~(\ref{hadamard}) stops after one commutator because $c$ is a number. The function $e^{s^2c/2}e^{s(A+B)}$ obeys the same first-order equation and also equals $1$ at $s=0$, so the two are equal. At $s=1$,
\begin{equation}
e^Ae^B=e^{A+B}\,e^{[A,B]/2}.
\label{bch}
\end{equation}
With $A=\lambda b^\dagger$ and $B=-\lambda b$, $c=-\lambda^2[b^\dagger,b]=g$, and
\begin{equation}
D(\lambda)=e^{-g/2}\,e^{\lambda b^\dagger}e^{-\lambda b}.
\end{equation}
The annihilation operator lowers a number state, $b^j|q\rangle=\sqrt{q!/(q-j)!}\,|q-j\rangle$, and gives zero for $j>q$. Labelling the terms by the state reached, $k=q-j$,
\begin{align}
e^{-\lambda b}|q\rangle&=\sum_{k=0}^{q}\frac{(-\lambda)^{q-k}}{(q-k)!}\sqrt{\frac{q!}{k!}}\;|k\rangle,\\
\langle q'|e^{\lambda b^\dagger}&=\sum_{k=0}^{q'}\frac{\lambda^{q'-k}}{(q'-k)!}\sqrt{\frac{q'!}{k!}}\;\langle k| ,
\end{align}
the second line being the adjoint of $e^{\lambda b}|q'\rangle$. Orthonormality leaves a single finite sum:
\begin{equation}
M_{q'q}=e^{-g/2}\sum_{k=0}^{\min(q,q')}\frac{(-\lambda)^{q-k}\lambda^{q'-k}\sqrt{q!\,q'!}}{k!\,(q-k)!\,(q'-k)!}.
\label{Msum}
\end{equation}
The associated Laguerre polynomial is defined by
\begin{equation}
L_q^{\alpha}(u)=\sum_{j=0}^{q}\binom{q+\alpha}{q-j}\frac{(-u)^j}{j!},\qquad L_q\equiv L_q^0 .
\label{Ldef}
\end{equation}
Take $q'\ge q$, set $\alpha=q'-q$, and return to $j=q-k$ in Eq.~(\ref{Msum}). The powers become $(-\lambda)^j\lambda^{\alpha+j}=\lambda^\alpha(-g)^j$. The factorials become
\begin{equation}
\frac{\sqrt{q!\,q'!}}{k!\,j!\,(q'-k)!}=\sqrt{\frac{q!}{q'!}}\;\frac{q'!}{k!\,(q'-k)!}\;\frac1{j!}=\sqrt{\frac{q!}{q'!}}\binom{q+\alpha}{q-j}\frac1{j!},
\end{equation}
because $q'=q+\alpha$ and $k=q-j$. This is Eq.~(\ref{Ldef}) term by term:
\begin{equation}
M_{q'q}=\sqrt{\frac{q!}{q'!}}\;\lambda^{q'-q}\,e^{-g/2}\,L_q^{\,q'-q}(g),\qquad q'\ge q .
\label{Mlag}
\end{equation}

Q: And for $q'<q$? A negative upper index would be awkward.

A: It is not needed. Exchange $q$ and $q'$ in Eq.~(\ref{Msum}). Every factor is symmetric except the sign, which changes from $(-1)^{q-k}$ to $(-1)^{q'-k}$, so $M_{qq'}=(-1)^{q'-q}M_{q'q}$. The squares, which are the Franck-Condon factors, are symmetric: $|M_{qq'}|^2=|M_{q'q}|^2$. In Eq.~(\ref{Mlag}) the lower index of $L$ is always the smaller quantum number. From $L_0^\alpha=1$ and $L_1^\alpha(u)=\alpha+1-u$,
\begin{equation}
|M_{m0}|^2=e^{-g}\frac{g^m}{m!},\qquad |M_{11}|^2=e^{-g}(1-g)^2,\qquad |M_{31}|^2=e^{-g}\frac{g^2}{6}(3-g)^2 .
\label{special}
\end{equation}
Transitions out of the ground state follow a Poisson distribution of mean $g$. Transitions out of excited states oscillate and have nodes at the zeros of the polynomial.

Two sum rules control the result. Unitarity gives $\sum_{q'}|M_{q'q}|^2=\langle q|D^\dagger D|q\rangle=1$. The relation $e^Sbe^{-S}=b-\lambda n$ at $n=1$ with $\lambda\to-\lambda$ reads $D^\dagger bD=b+\lambda$, so
\begin{equation}
\sum_{q'}q'|M_{q'q}|^2=\langle q|(b^\dagger+\lambda)(b+\lambda)|q\rangle=q+g .
\end{equation}
A sudden charging creates $g$ quanta on average. The weight missing from $|M_{00}|^2$ has moved to transitions near $q'=g$, which cost an energy near $g\hbar\omega$.

One inequality is used below. Write the absolute value of term $k$ in Eq.~(\ref{Msum}) as $a_ka'_k$ with $a_k=\lambda^{q-k}\sqrt{q!/k!}\,/(q-k)!$ and $a'_k$ the same with $q'$. With $j=q-k$, $a_k^2=\binom qj g^j/j!\le\binom qj g^j$, so $\sum_ka_k^2\le(1+g)^q$ by the binomial theorem. The Cauchy-Schwarz inequality then gives
\begin{equation}
|M_{q'q}|^2\le e^{-g}(1+g)^{q+q'} .
\label{Mbound}
\end{equation}

Equations (\ref{Htilde}) and (\ref{Mlag}) were checked numerically by exponentiating $S$ as a matrix in a truncated number basis, by diagonalizing $b^\dagger b+\lambda(b+b^\dagger)$, and by quadrature of Eq.~(\ref{overlap}), signs included. The equality of (\ref{Msum}) and (\ref{Mlag}) was confirmed symbolically for low quantum numbers.

\section{Rates and an exact form of the sequential current}

Q: What does ``sequential'' assume?

A: That electrons tunnel one at a time, in real, energy-conserving transitions, and that the molecule is described between events by probabilities $P_{nq}$. This needs $\hbar\Gamma\ll kT$, so that lifetime broadening is invisible under the thermal width of the Fermi edge, and $\Gamma\ll\omega$, so that coherences between different $q$, which rotate at multiples of $\omega$, average out between events. The golden rule for $|0,q\rangle\to|1,q'\rangle$ with an electron taken from state $k$ of lead $r$ has the squared matrix element $|t_r|^2|M_{q'q}|^2$, requires the state $k$ to be filled, and conserves energy if $\epsilon_{rk}=E_{q'q}$, where
\begin{equation}
E_{q'q}=\epsilon+(q'-q)\hbar\omega .
\end{equation}
Replacing $\sum_k$ by $\rho_r\int d\epsilon_k$,
\begin{align}
W^r_{0q\to1q'}&=\frac{2\pi}{\hbar}|t_r|^2|M_{q'q}|^2\rho_r\!\int\! d\epsilon_k\,f_r(\epsilon_k)\,\delta(\epsilon_k-E_{q'q})=\Gamma_r|M_{q'q}|^2f_r(E_{q'q}),\\
W^r_{1q'\to0q}&=\Gamma_r|M_{q'q}|^2\left[1-f_r(E_{q'q})\right].
\end{align}
The reverse process has the matrix element $\langle q|D^\dagger|q'\rangle=M_{q'q}^*$ and needs an empty lead state at the same energy.

The vibration may also exchange quanta with its surroundings at the temperature $T$. I model this by rates that leave $n$ unchanged: $\gamma q(n_B+1)$ for $q\to q-1$ and $\gamma qn_B$ for $q-1\to q$, with
\begin{equation}
y=e^{-\beta\hbar\omega},\qquad n_B=\frac{y}{1-y},\qquad \frac{n_B}{n_B+1}=y .
\end{equation}
The stationary rate equations are
\begin{align}
0&=\sum_{r,q'}\left(W^r_{1q'\to0q}P_{1q'}-W^r_{0q\to1q'}P_{0q}\right)+(\text{bath})_{0q},\label{rate0}\\
0&=\sum_{r,q}\left(W^r_{0q\to1q'}P_{0q}-W^r_{1q'\to0q}P_{1q'}\right)+(\text{bath})_{1q'},
\end{align}
with $\sum_{nq}P_{nq}=1$.

The Franck-Condon factors and the stationary rate equations for the populations $P_{nq}$ are now in place. It remains to obtain the current from them, to find when it carries the factor $e^{-\lambda^2}$, and to see how temperature, bias and cotunnelling limit that result.
